# Permittivity from charged defects in equal-volume cells: the quadrupole bias

## Question

A defect of charge $q$ (in units of $e$) sits in a cubic insulator of relative permittivity $\varepsilon$. Its energy is computed in periodic cells with a uniform neutralizing background and zero mean potential, and is taken relative to the perfect crystal in the same cell. Two cells, A and B, have the same volume $V$ but different shapes. The atoms around the defect have the same fixed positions in both, so the screening is electronic. The defect has inversion symmetry, hence no dipole, and one symmetry axis $\mathbf n$.

Write $C=e^2/4\pi\varepsilon_0=1.43996$ eV nm. Let $\rho$ be the bare defect charge density, that is, the density before the medium responds, and let $M_{ij}=\int\rho\,r_ir_j\,d^3r$. By axial symmetry $M_{ij}=M_\perp\delta_{ij}+Q\,n_in_j$, which defines the quadrupole $Q=M_\parallel-M_\perp$.

**The model.** The energies below come from the sum
$$E=\frac{2\pi C}{V}\sum_{\mathbf G\neq0}\frac{|\rho(\mathbf G)|^2}{\varepsilon(G)\,G^2},\qquad \frac1{\varepsilon(k)}=\frac1\varepsilon+\Big(1-\frac1\varepsilon\Big)\frac{k^2\lambda^2}{1+k^2\lambda^2},$$
with $\lambda=0.04$ nm. The defect imitates a self-trapped hole in CaF$_2$, with rough typical lengths. Two F$^-$ ions are removed from neighbouring sites at $\pm a/4$ along a cube axis, where $a=0.546$ nm. A pair of total charge $-1$ is inserted, half at each of $\pm d/2$, with $d=0.19$ nm. All charges are Gaussians of width $0.06$ nm. The value of $\varepsilon$ is to be recovered.

Cell A has edges $n,n,2n$ in units of $a$. Cell B has edges $\sqrt2n,\sqrt2n,n$, the long ones along face diagonals. Both hold $2n^3$ cubic cells. The lattice constants $v$ and $w$, defined in part (a), are as follows, with $w$ taken along $z$:

| $n$ | $V$ (nm³) | $v_A$, $v_B$ (1/nm) | $w_A$, $w_B$ (1/nm³) |
|---|---|---|---|
| 2 | 2.6043 | −1.65370, −1.97696 | −3.71973, 2.05564 |
| 3 | 8.7897 | −1.10247, −1.31798 | −1.10214, 0.60908 |
| 4 | 20.8347 | −0.82685, −0.98848 | −0.46497, 0.25695 |

The energies, for the defect axis along $z$ or $x$, are:

| $n$ | $E_A^z$, $E_B^z$ (eV) | $E_A^x$, $E_B^x$ (eV) | $E_A^z-E_B^z$ (meV) |
|---|---|---|---|
| 2 | 2.11331, 2.05744 | 2.17011, 2.02405 | 55.871 |
| 3 | 2.31821, 2.25927 | 2.33482, 2.24983 | 58.944 |
| 4 | 2.41827, 2.36843 | 2.42525, 2.36451 | 49.837 |

**(a)** Let $\psi$ be the zero-mean potential of a lattice of unit point charges with background. Expand $\psi-1/r$ about a site to second order, find the trace of the quadratic coefficient, and give convergent sums for the coefficients.

**(b)** Derive the cell energy through order $1/V$. Which terms depend on shape?

**(c)** An estimate $\varepsilon_{\rm est}$ is made by attributing $E_A-E_B$ to the Madelung term alone. Find its bias to leading order.

**(d)** Evaluate the estimate and its predicted bias from the data for axis $z$.

**(e)** Recover $\varepsilon$ without assuming a value for $Q$, in two ways, and then find $Q$.

**(f)** Would two nearly cubic cells serve better?

**(g)** What limits the method for a real crystal?

## Model answers

### (a) The image potential

The potential obeys $\nabla^2\psi=-4\pi\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)+4\pi/V$. Subtracting $1/r$ removes the delta function at the origin, so $\psi-1/r$ is smooth there. The lattice has inversion symmetry, so odd powers vanish:
$$\psi(\mathbf r)-\frac1r=v+\tfrac12W_{ij}r_ir_j+O(r^4),\qquad \operatorname{tr}W=\frac{4\pi}{V}.$$
The trace is the Laplacian at the origin, where the background alone contributes. We split off the isotropic part:
$$W_{ij}=\frac{4\pi}{3V}\delta_{ij}+w_{ij},\qquad \operatorname{tr}w=0.$$
In a cubic cell a symmetric second-rank tensor must be proportional to $\delta_{ij}$, so $w=0$. In a tetragonal cell $w=w_{zz}\,\mathrm{diag}(-\tfrac12,-\tfrac12,1)$. This form is isotropic in the plane, so the $45^\circ$ rotation of cell B does not affect it. The tabulated $w$ is $w_{zz}$. Scaling all lengths shows that $v\propto V^{-1/3}$ and $w\propto V^{-1}$ at fixed shape.

For convergent sums, add and subtract a Gaussian charge at each site, with potential $\mathrm{erf}(\eta r)/r$. The remainder $\mathrm{erfc}(\eta r)/r$ is short-ranged and is summed in real space; the Gaussians are summed in reciprocal space:
$$\psi=\sum_{\mathbf R}\frac{\mathrm{erfc}(\eta|\mathbf r-\mathbf R|)}{|\mathbf r-\mathbf R|}+\frac{4\pi}{V}\sum_{\mathbf G\ne0}\frac{e^{-G^2/4\eta^2}}{G^2}\cos\mathbf G\cdot\mathbf r-\frac{\pi}{V\eta^2}.$$
The last term restores zero mean, because $\int\mathrm{erfc}(\eta r)\,r^{-1}d^3r=\pi/\eta^2$. At the origin, removing $1/r$ from the $\mathbf R=0$ term leaves
$$-\frac{\mathrm{erf}(\eta r)}{r}=-\frac{2\eta}{\sqrt\pi}+\frac{2\eta^3r^2}{3\sqrt\pi}+\dots$$
Reading off the constant and the second derivatives gives
$$v=\sum_{\mathbf R\ne0}\frac{\mathrm{erfc}(\eta R)}{R}-\frac{2\eta}{\sqrt\pi}+\frac{4\pi}{V}\sum_{\mathbf G\neq0}\frac{e^{-G^2/4\eta^2}}{G^2}-\frac{\pi}{V\eta^2},$$
$$W_{ij}=\sum_{\mathbf R\ne0}\partial_i\partial_j\frac{\mathrm{erfc}(\eta R)}{R}+\frac{4\eta^3}{3\sqrt\pi}\delta_{ij}-\frac{4\pi}{V}\sum_{\mathbf G\neq0}\frac{G_iG_j}{G^2}e^{-G^2/4\eta^2}.$$
For a cube the first sum gives $vV^{1/3}=-2.837297$.

### (b) The cell energy

Put $f(\mathbf k)=|\rho(\mathbf k)|^2/\varepsilon(k)$, and let $F(\mathbf s)$ be its inverse Fourier transform. Since $f$ is smooth, $F$ is localized. The factor $4\pi/G^2$ is the transform of $\psi$, and $4\pi/k^2$ that of $1/r$. The cell energy and the isolated energy are therefore
$$E=\frac C2\int F(\mathbf s)\,\psi(\mathbf s)\,d^3s,\qquad E_\infty=\frac C2\int F(\mathbf s)\,\frac1s\,d^3s .$$
In the difference only the smooth function of part (a) appears. If $F$ is short-ranged compared with the distance between images, its expansion may be used:
$$E-E_\infty=\frac C2\Big[v\int F\,d^3s+\tfrac12W_{ij}\int F\,s_is_j\,d^3s+\dots\Big].$$
The moments of $F$ are derivatives of $f$ at $\mathbf k=0$. With $\rho(\mathbf k)=q-\tfrac12M_{ij}k_ik_j+\dots$ and $1/\varepsilon(k)=1/\varepsilon+\beta k^2+\dots$, where $\beta=(1-1/\varepsilon)\lambda^2$,
$$f=\frac{q^2}{\varepsilon}+A_{ij}k_ik_j+\dots,\qquad A_{ij}=-\frac{qM_{ij}}{\varepsilon}+q^2\beta\,\delta_{ij}.$$
Thus $\int F\,d^3s=q^2/\varepsilon$ and $\int F\,s_is_j\,d^3s=-\partial_i\partial_jf(0)=-2A_{ij}$. The second-order contribution to the bracket is $-A_{ij}W_{ij}$. Inserting the split of $W$,
$$-A_{ij}W_{ij}=\frac{4\pi q\operatorname{tr}M}{3\varepsilon V}-\frac{4\pi q^2\beta}{V}+\frac q\varepsilon M_{ij}w_{ij}.$$
The part $M_\perp\delta_{ij}$ drops out of the last term because $w$ is traceless, leaving $M_{ij}w_{ij}=Q\,w_{nn}$ with $w_{nn}=n_iw_{ij}n_j$. Hence
$$E=E_\infty+C\Big[\frac{q^2v}{2\varepsilon}+\frac{qQ\,w_{nn}}{2\varepsilon}+\frac KV\Big]+O(V^{-5/3}),\qquad K=\frac{2\pi q\operatorname{tr}M}{3\varepsilon}-2\pi q^2\beta .$$
The next order contains fourth derivatives of $\psi-1/r$, which scale as $V^{-5/3}$.

The term $K/V$ collects the radial size of the defect and the build-up of screening with distance. For the isotropic $\varepsilon(k)$ of the model it is the same in A and B; part (g) gives the limit for a real cubic crystal. The quadrupole term is also of order $1/V$, but $w_{nn}$ depends on shape. Equal volumes therefore remove the isotropic $1/V$ terms and leave the quadrupole term in place.

### (c) The estimate and its bias

Keeping the Madelung term alone gives
$$\varepsilon_{\rm est}=\frac{Cq^2(v_A-v_B)}{2(E_A-E_B)}.$$
With $\Delta v=v_A-v_B$ and $\Delta w=w_A-w_B$, both $w$ taken along the defect axis, part (b) gives
$$E_A-E_B=\frac{C}{2\varepsilon}\big(q^2\Delta v+qQ\,\Delta w\big).$$
Substitution yields
$$\varepsilon_{\rm est}=\frac{\varepsilon}{1+s},\qquad s=\frac{Q\,\Delta w}{q\,\Delta v}\propto V^{-2/3}.$$
The permittivity cancels from $s$, because the same factor $1/\varepsilon$ screens both terms. For given shapes, a given defect axis and $|s|<1$, the sign of the bias follows the sign of $Q/q$. Turning the axis from $z$ to $x$ multiplies $s$ by $-\tfrac12$ and reverses the bias. To this order, the two contributions to $E_A-E_B$ cancel as $s$ approaches $-1$ and the estimate diverges; for $s<-1$ it is negative and has no meaning as a permittivity. Close to $s=-1$ the neglected higher orders matter, and the law gives only a rough value.

### (d) Numbers for axis $z$

Removing two charges $-1$ leaves $+1$ at each of $\pm a/4$, and the pair adds $-\tfrac12$ at each of $\pm d/2$. So $q=+1$, and
$$Q=2(0.1365)^2-(0.095)^2=0.02824\ e\,\text{nm}^2 .$$
The Gaussian smearing is isotropic and does not enter $Q$. For $n=4$, $\Delta v=0.16163$ nm$^{-1}$ and $\Delta w=-0.72192$ nm$^{-3}$, so
$$\varepsilon_{\rm est}=\frac{1.43996\times0.16163}{2\times0.049837}=2.335,\qquad s=\frac{0.02824\times(-0.72192)}{0.16163}=-0.126 .$$
The same steps for the other sizes give:

| $n$ | $\varepsilon_{\rm est}$ | $s$ |
|---|---|---|
| 2 | 4.166 | −0.505 |
| 3 | 2.632 | −0.224 |
| 4 | 2.335 | −0.126 |

The estimate drifts strongly with size, which by itself shows that the Madelung term is not alone. Correcting the $n=4$ value gives $\varepsilon=\varepsilon_{\rm est}(1+s)=2.335\times0.874=2.04$.

The energies were in fact generated with $\varepsilon=2.04$. Relative to that value the uncorrected estimate is too high by 104 %, 29 % and 14 % for $n=2,3,4$. The law $\varepsilon/(1+s)$ predicts 4.117, 2.630 and 2.334, so even at $n=2$ it misses the computed estimate by only about 1 %.

The separate terms can be checked for cell A at $n=4$. With $\varepsilon=2.04$ the Madelung term is $-0.2918$ eV, the quadrupole term $-0.0046$ eV and the isotropic term $CK/V=0.05033/20.8347=0.0024$ eV. Added to $E_\infty=2.7122$ eV they give 2.4182 eV, against 2.4183 eV in the table. The unrounded remainder is 0.08 meV. Between $n=3$ and $n=4$ it falls as the power 4.96 of the cell length, close to the expected 5.

Two changes to the model at $n=2$ separate the causes. A spherical Gaussian defect of the same charge returns $\varepsilon_{\rm est}=2.0400$, so the bias comes from the defect's non-spherical shape. Halving $\lambda$ for the original defect moves $E_A$ by $-0.22$ eV, nearly the same as the change of $E_\infty$, yet moves $E_A-E_B$ by less than $10^{-5}$ meV. The isotropic terms do cancel.

### (e) Removing the bias

**Average over axes.** In a cubic crystal the defect has the same $E_\infty$ along $x$, $y$ and $z$. The mean of its three energies in one cell contains
$$\tfrac13(w_{xx}+w_{yy}+w_{zz})=0,$$
so the quadrupole term vanishes for any $Q$. In these tetragonal cells $E^x=E^y$, and the mean is $\bar E=(E^z+2E^x)/3$. For $n=4$, $\bar E_A-\bar E_B=57.104$ meV, and
$$\varepsilon=\frac{1.43996\times0.16163}{2\times0.057104}=2.038 .$$
For $n=2$ and $n=3$ the result is 2.0065 and 2.0334. The errors relative to 2.04 are $-1.6$ %, $-0.3$ % and $-0.1$ %. They shrink about sixteenfold from $n=2$ to $n=4$. This is the expected rate: the remainder $V^{-5/3}$ divided by the Madelung difference $V^{-1/3}$ is $V^{-4/3}\propto n^{-4}$. Averaging over three cube axes does not remove the fourth-order terms, since a fourth-rank tensor of cubic symmetry need not be isotropic.

**Extrapolation at fixed shapes.** If only one axis is available, use
$$\frac1{\varepsilon_{\rm est}}=\frac{1+s}{\varepsilon}=\frac1\varepsilon+\frac{b}{n^2},$$
where $b$ does not depend on size. Multiplying by $n^2$ for $n=4$ and $n=3$ and subtracting eliminates $b$:
$$\frac1\varepsilon=\frac1{7}\Big(\frac{16}{2.3350}-\frac{9}{2.6324}\Big)=0.4905,\qquad \varepsilon=2.039 .$$
It is the reciprocal that is linear in $n^{-2}$; $\varepsilon_{\rm est}$ itself is linear only when $|s|\ll1$.

**The quadrupole.** Within one tetragonal cell $w_{xx}=-w_{zz}/2$, so turning the axis from $x$ to $z$ changes $w_{nn}$ by $\tfrac32w_{zz}$:
$$E^z-E^x=\frac{3CqQ\,w_{zz}}{4\varepsilon}.$$
For cell A at $n=4$, with the averaged $\varepsilon$,
$$Q=\frac{4\times2.038\times(-0.00698)}{3\times1.43996\times(-0.46497)}=0.0283\ e\,\text{nm}^2,$$
within about 0.5 % of the charge-model value. In a real crystal the electrons near the defect also respond anisotropically. The energy difference then measures an effective $Q$, which is the quantity needed in $s$.

### (f) Nearly cubic cells

For a tetragonal distortion with the defect along $c$ they would serve worse. Distort a cube at fixed volume and let $h=\ln(c/a_{\rm cell})$, with $c$ and $a_{\rm cell}$ the cell edges. The first derivative of $v$ with respect to traceless strain is a traceless symmetric tensor with cubic symmetry, so it is zero. Thus $v$ changes as $h^2$. No such argument removes the linear change of $w$, and the computed $w$ does double when a small $h$ is doubled. For a cube paired with such a slightly distorted cell, $|\Delta w/\Delta v|$ therefore grows as $1/h$. This depends on the strain and the axis. For edges in the ratio $e^h:e^{-h}:1$ with the defect along the unstrained edge, $w_{nn}$ has no linear term and the ratio stays near 4 at unit volume; for a defect along [111] in a tetragonal cell $w_{nn}=0$. In these cases too $\Delta v\propto h^2$ is small, so errors in the energies weigh more.

At unit volume this ratio is 134 for a cube paired with an axial ratio of 1.1, and 17 for a cube paired with 2.0. At the volume of $n=4$, where $V^{2/3}=7.57$ nm$^2$, the same $Q$ would give $|s|=0.02824\times134/7.57=0.50$ and $0.06$ respectively.

The pair A, B gives 0.13 at that volume, which is worse than the cube paired with 2.0. A is elongated and B flattened, so their $w$ have opposite signs and add in $\Delta w$. Their values of $vV^{1/3}$, $-2.275$ and $-2.720$, both lie above the cubic value, so the two shifts partly cancel in $\Delta v$. A cube-shaped partner made of whole conventional cells would need $2n^3=m^3$, which has no integer solution. Images on a face-centred cubic lattice, with cell vectors $na(0,1,1)$, $na(1,0,1)$ and $na(1,1,0)$, do have the volume of A, and their cubic symmetry makes $w$ zero.

### (g) The real crystal

The lengths and $\varepsilon=2.04$ are rough values for CaF$_2$ and its self-trapped hole, which lies along a cube axis. The real site is less symmetric than the model: its two nearest Ca ions lie on one face diagonal perpendicular to the pair, so the pair axis is only twofold. The tensor $M$ may then have an off-diagonal element between the two transverse cube axes. This element does not contribute at order $1/V$ in cells A and B, where $w$ is diagonal in the cube axes, and the two transverse diagonal elements remain equal by symmetry. The quadrupole term therefore keeps its form for these cells, but a cell of lower symmetry could need the full tensor. The screening of a real cubic crystal need not be isotropic at order $k^2$ either: symmetry allows a term $\beta'\big(\sum_ik_i^4/k^2-\tfrac35k^2\big)$ in $1/\varepsilon(\mathbf k)$. It is not smooth at $k=0$ and gives a further $1/V$ energy that depends on shape and survives the average over axes. Its size in CaF$_2$ is not known here. With $\beta'=\beta$, damped at large $k$, even a spherical defect returns 1.97, 2.01 and 2.02 for $n=2,3,4$, and the axis average at $n=4$ falls from 2.038 to 2.020. This bias also varies as $n^{-2}$, so the extrapolation of part (e) removes it to leading order. The energies are those of a dielectric model, without the exchange, bonding and local response of a first-principles calculation. If the effective $Q$ were 20 % larger, the predicted estimate at $n=4$ would rise from 2.33 to 2.40. The model $Q$ may be uncertain by more than that, since it omits the neighbours: moving the two nearest Ca$^{2+}$ point charges outward by 0.01 nm lowers $Q$ by 28 % and the estimate to 2.25.

Of the effects estimated here, the largest comes from giving up the assumption of fixed ions. If the surroundings relax, the long-range screening is set by the static permittivity, roughly 6.8. The Madelung difference at $n=4$ then falls to
$$\frac{1.43996\times0.16163}{2\times6.8}=0.0171\ \text{eV}.$$
The strain fields of the images also interact. With a rough elastic dipole $P=5$ eV and modulus $c_{\rm el}=100$ GPa, the scale $P^2/(c_{\rm el}V)$ is 1.9 meV, or 11 % of that difference. The shape-dependent part was not computed. It varies as $1/V$ and is quadratic in the elastic dipole, so averaging over axes need not remove it.

Small energy differences also demand precision. An error of 1 meV in $E_A-E_B$ at $n=4$ shifts the estimate by 2 %, and the value extrapolated from $n=3$ and $n=4$ by about 4 %, because the extrapolation multiplies the error in $1/\varepsilon_{\rm est}$ at $n=4$ by $16/7$. Differently shaped cells have different Brillouin-zone meshes, so sampling errors must be converged below this level. Overlap of the hole's tails appears to be a smaller concern: for a level 3 eV deep, a rough estimate with the free-electron mass, (depth) $\times\,e^{-\kappa L}$, with $\kappa=\sqrt{2m_e\times\text{depth}}/\hbar$ and $L=2a$, gives 0.2 meV at $n=2$. A shallow, extended state would violate the localization assumed in part (b), and the multipole expansion would then fail.

The values in the tables are in the numerical output.

## Table of computed values

```
e^2/(4 pi eps0) = 1.43996 eV nm
lattice constant = 0.546 nm, F-F pair = 0.19 nm
smearing = 0.06 nm, screening length = 0.04 nm
input permittivity = 2.04, charge = 1 e
bare quadrupole Q = 0.02824 e nm^2
cube: v V^(1/3) = -2.837297
|dw/dv| at V=1, cube with c/a=1.1: 134.45
|dw/dv| at V=1, cube with c/a=2.0: 17.24
isolated model energy = 2.71223 eV
isotropic coefficient C K = 0.05033 eV nm^3
n=2: V = 2.6043 nm^3, perfect cell 192 atoms
  v_A, v_B = -1.65370, -1.97696 1/nm
  w_A, w_B (zz) = -3.71973, 2.05564 1/nm^3
  axis z: E_A, E_B = 2.11331, 2.05744 eV
  axis x: E_A, E_B = 2.17011, 2.02405 eV
  E_A-E_B (axis z) = 55.871 meV
  axis mean: E_A-E_B = 115.995 meV
  s = -0.5045, eps naive = 4.1658, predicted = 4.1173
  eps axis mean = 2.0065, Q found = 0.02837 e nm^2
n=3: V = 8.7897 nm^3, perfect cell 648 atoms
  v_A, v_B = -1.10247, -1.31798 1/nm
  w_A, w_B (zz) = -1.10214, 0.60908 1/nm^3
  axis z: E_A, E_B = 2.31821, 2.25927 eV
  axis x: E_A, E_B = 2.33482, 2.24983 eV
  E_A-E_B (axis z) = 58.944 meV
  axis mean: E_A-E_B = 76.308 meV
  s = -0.2242, eps naive = 2.6324, predicted = 2.6297
  eps axis mean = 2.0334, Q found = 0.02838 e nm^2
n=4: V = 20.8347 nm^3, perfect cell 1536 atoms
  v_A, v_B = -0.82685, -0.98848 1/nm
  w_A, w_B (zz) = -0.46497, 0.25695 1/nm^3
  axis z: E_A, E_B = 2.41827, 2.36843 eV
  axis x: E_A, E_B = 2.42525, 2.36451 eV
  E_A-E_B (axis z) = 49.837 meV
  axis mean: E_A-E_B = 57.104 meV
  s = -0.1261, eps naive = 2.3350, predicted = 2.3344
  eps axis mean = 2.0379, Q found = 0.02833 e nm^2
remainder (A, axis z), n=4: 0.0805 meV
remainder falls as L^-p, p = 4.964
eps extrapolated from n=3,4 = 2.0389
eps naive without quadrupole, n=2 = 2.040000
halved screening length: E_A shifts -0.2195 eV
  and E_A-E_B shifts 7.5e-09 eV
cutoff 100 to 125 1/nm: 4.4e-16 eV
1 meV error in E_A-E_B, n=4: 2.01 % of eps
Q larger by 20 %, n=4: predicted eps = 2.4038
hole-tail overlap, depth 3.0 eV, n=2: 0.186 meV
relaxed ions: rough static eps 6.8, elastic dipole 5.0 eV, 100 GPa
  n=4: monopole difference 17.11 meV, elastic scale 1.92 meV
```
